# Why few-layer WTe2 can be both metallic and ferroelectric

Few-layer WTe2 can conduct in its plane and keep a switchable out-of-plane polarisation because its carriers move freely along the layers but are bound across them. The carriers do screen the polarisation, and strongly, but in a mean-field model of two conducting sheets they cannot cancel it as long as adding electrons to a layer raises its chemical potential. Charge moved from one layer to the other stays there because a potential difference is left between the layers; if the screening were complete, nothing would hold the screening charge in place. For two layers a distance $d$ apart, each with density of states $D$ per area, the dipole per area is

$$p=\frac{u_b}{4\pi S},\qquad S=1+\frac{2\pi dD}{\varepsilon},$$

to first order in the potential difference. Here $u_b$ is the interlayer energy step with the mobile carriers frozen and $\varepsilon$ is the background permittivity of the gap. An outside field couples to this reduced but finite $p$, so it can favour one polar state over the other. The usual expectation about metals reappears in a thick film, whose dipole per area saturates while its polarisation per volume falls to zero.

The algebra uses atomic units ($\hbar=m_e=e=4\pi\varepsilon_0=1$). The electron has charge $-1$, $z$ points up, and $p>0$ means a dipole pointing up.

## A metal film has a definite dipole

Let $\rho(z)$ be the charge density averaged over the plane. For a neutral film,

$$p=\int z\,\rho(z)\,dz$$

does not depend on the origin: shifting $z$ by $a$ adds $a\int\rho\,dz=0$. Nothing here asks for a band gap.

The dipole produces a potential step. With no field outside, Poisson's equation $\phi''=-4\pi\rho$ gives $\phi'(z)=-4\pi Q(z)$, where $Q(z)=\int_{-\infty}^{z}\rho\,dz'$. Integrating by parts, with $Q=0$ on both sides of the film,

$$\phi(\infty)-\phi(-\infty)=-4\pi\int Q\,dz=4\pi\int z\rho\,dz=4\pi p .$$

An electron has energy $-\phi$. Its energy at the bottom minus that at the top is therefore $u=4\pi p$.

An electronic state $\psi$ of energy $E$ that is bound in $z$ carries no current across the film:

$$\langle\psi|i[H,z]|\psi\rangle=i(E-E)\langle\psi|z|\psi\rangle=0 .$$

The argument fails for the in-plane coordinate, because a Bloch state extends without limit along the plane. There the velocity is $\partial E/\partial k$, and a shifted occupation carries current.

The shifted occupation by itself leaves the dipole alone to first order. A weak in-plane drift changes the occupations by an amount odd in $k$. Under time reversal, the states at $k$ and $-k$ have the same density along $z$. The odd change therefore sums to zero in $\int z\rho\,dz$, at fixed potential. The in-plane field that drives the current has a separate effect: it mixes bands, and in a bilayer of low symmetry this can change the dipole in proportion to the field.

## How a slip reverses the dipole

A single layer of WTe2, called $A$, has a centre of inversion. In the polar stacking the next layer is its mirror image $M_zA$, displaced sideways by a slip $s$ from the non-polar position. Reflect the bilayer in its middle plane. The lower layer $A$ becomes an upper layer $M_zA$, and the upper layer becomes a lower layer $A$. The sideways displacement of upper relative to lower has changed sign, and so has the dipole:

$$p(-s)=-p(s).$$

The two polar states are thus connected by a sideways motion of the layers; no atom has to cross a layer. If the second layer were an unmirrored copy of $A$, inversion would exchange the layers and leave the slip unchanged. It would also reverse $p$, so $p=-p=0$ at every slip.

Symmetry permits a dipole but does not show that a metal has one. A small lattice model does. Each layer is a chain of period 6 Å with four sites per cell, at $(y,z)=\pm(1.0,0.4)$ Å with energy 0 and $\pm(2.2,-1.6)$ Å with energy 0.5 eV. The second layer is mirrored and lies 7 Å higher. Sites at distance $r$ are joined by a hopping $-\exp[-(r-2.5)/1.2]$ eV, with $r$ in Å.

Five electrons per bilayer cell fill two and a half spin-degenerate bands, so the chains conduct. Each site carries a compensating charge of $5/8$. The electrostatic potential is that of charged planes at the site heights, with cell width 3.5 Å, permittivity 5 and thermal energy 0.05 eV. Diagonalisation at 60 wave vectors, iterated to self-consistency, gives dipoles of $+0.00123$ and $-0.00123$ e Å per cell for slips of $+1$ and $-1$ Å. Without electrostatic feedback the value at $+1$ Å is 0.00259 e Å. Feedback halves the dipole in this model and does not remove it.

## Why screening cannot be complete

Now reduce the bilayer to two identical conducting sheets. Let $m$ be the density of electrons moved from bottom to top. They add a dipole $-md$, which the background reduces by $\varepsilon$. The energy step becomes

$$u=u_b-Cm,\qquad C=\frac{4\pi d}{\varepsilon}.$$

Let $n(\mu)$ be the density of electrons minus holes in a sheet whose chemical potential, measured from its own bands, is $\mu$. The neutral bilayer has $n(a)=m$ on top and $n(b)=-m$ below. Equilibrium requires $a-b=u$, since the top bands lie lower by $u$. If $n$ increases with $\mu$, then raising $m$ raises $a$ and lowers $b$. Hence $u$ increases with $m$, and $m=0$ when $u=0$.

Take $u_b>0$ and write the balance as $u+Cm(u)=u_b$. The left side vanishes at $u=0$ and increases with $u$. At $u=u_b$ it exceeds $u_b$. There is therefore one solution, and it obeys

$$0<u<u_b .$$

The carriers reduce the step but neither cancel nor reverse it. This conclusion does not need a small $u$. It does need the mean-field description and a finite, positive compressibility $D=dn/d\mu$.

For a small step, the densities are $+Du/2$ on top and $-Du/2$ below, so $m=Du/2$. Then

$$u\left(1+\frac{CD}{2}\right)=u_b,\qquad u=\frac{u_b}{S},\qquad S=1+\frac{CD}{2}=1+\frac{2\pi dD}{\varepsilon}.$$

When $D\to0$ there is no mobile screening and $u=u_b$. When $D\to\infty$ the step vanishes as $1/D$: this is the perfect metal of electrostatics. A real layer differs from it because adding electrons costs kinetic energy. Interactions can lower that cost. In the linear formula the dipole vanishes if they make $1/D$ zero, and it reverses if $1/D$ lies between $-C/2$ and zero. Below $-C/2$ the balance is unstable even to a uniform transfer of charge, and the formula no longer applies.

## A conducting bilayer in numbers

Take round parameters in the rough regime of few-layer WTe2: $d=0.7$ nm, $\varepsilon=5$, $u_b=0.10$ eV and a temperature of 300 K, for which $k_BT=0.02585$ eV. Each layer has parabolic electron and hole bands overlapping by 0.06 eV, with edges at $E_c=-0.03$ eV and $E_v=+0.03$ eV. The density-of-states masses, summed over pockets, are $m_c=0.6$ and $m_v=0.8$ electron masses. With both spins, the electron density per layer is

$$n_e=\frac{m_c k_BT}{\pi}\ln\left[1+e^{(\mu-E_c)/k_BT}\right].$$

The hole density follows with $m_v$ and $E_v-\mu$. Neutrality puts $\mu$ at 0.0070 eV and gives $1.07\times10^{13}$ cm$^{-2}$ of each carrier per layer. With a mobility of 100 cm²/Vs for both, the four populations in two layers conduct in parallel, and the sheet resistance is about 1500 ohm per square.

Differentiating the net density with respect to $\mu$ gives

$$D=\frac{m_c}{\pi}f(E_c)+\frac{m_v}{\pi}[1-f(E_v)]=4.39\ \mathrm{eV^{-1}\,nm^{-2}},$$

with $f$ the Fermi function. In these units the factor $4\pi$ becomes $e^2/\varepsilon_0=18.10$ eV nm, so

$$C=\frac{18.10\times0.7}{5}=2.53\ \mathrm{eV\,nm^2},\qquad S=1+\frac{2.533\times4.392}{2}=6.56 .$$

The linear estimate is $u=0.10/6.56=0.0152$ eV. Solving the full balance numerically gives 0.0153 eV, so linear screening suffices here. The dipole is

$$p=\frac{0.01526}{18.10}=8.4\times10^{-4}\ \mathrm{e/nm}.$$

Divided by a film thickness $2d$, this is a polarisation of about 0.0097 µC/cm². The carriers have removed about 85% of the frozen-carrier step, and 15% remains.

## What an outside field acts on

Apply a field $F$ upwards from outside, with gates that do not change the total charge. It raises the electron energy of the top sheet relative to the bottom by $Fd/\varepsilon$. Let $T(m)$ be the carriers' own free-energy cost of transfer, with $T'(m)=a-b$. Apart from a term in $F^2$ that is the same for both polar states, the free energy per area is

$$\mathcal E(m)=T(m)+\frac{C m^2}{2}-m\left(u_b-\frac{Fd}{\varepsilon}\right)-\frac{Fu_b}{4\pi}.$$

Setting $\partial\mathcal E/\partial m=0$ gives $T'(m)=u_b-Fd/\varepsilon-Cm$, which is the balance of the previous section with the field included. At this minimum, the change of $m$ with $F$ does not contribute to the first derivative of the energy. Therefore

$$-\left.\frac{d\mathcal E}{dF}\right|_{F=0}=\frac{u_b}{4\pi}-\frac{md}{\varepsilon}=\frac{u_b-Cm}{4\pi}=\frac{u}{4\pi}=p .$$

The field couples to the complete dipole, screening charge included. Reflection exchanges the polar states and reverses $F$, so their energy difference is odd in $F$:

$$\mathcal E_+-\mathcal E_-=-2pF+O(F^3).$$

In linear response the field inside the gap is only $F/(\varepsilon S)$, about 3% of the outside field here. The source dipole before any screening, however, is $\varepsilon u_b/4\pi$. Their product is $u_bF/(4\pi S)=pF$, the same coupling. Weak penetration and a finite switching force are compatible.

## Why the polar state survives its carriers

A dipole that can be read and biased is not yet ferroelectric: there must be two stable states. In a material whose polar distortion is driven by long-range dipole forces, carriers that screen those forces weaken the drive and can remove it. Here the model assumes that the two wells come from the short-range energy of stacking one layer on another. The remaining question is what the carriers' electrostatic energy does to those wells.

At $F=0$ and for a small step, $T'(m)=2m/D$, so $T=m^2/D$. The carrier energy is

$$\mathcal E=\left(\frac1D+\frac C2\right)m^2-u_bm .$$

Its minimum lies at $m=u_b/(C+2/D)$ and has the value $-u_bm/2$. The carriers therefore lower the polar state by

$$G=\frac{u_b^2}{2(C+2/D)}=\frac{u_b^2}{2C}\left(1-\frac1S\right),$$

where the last step uses $1-1/S=CD/(2+CD)$. At the non-polar position $u_b=0$ and there is no gain. Screening relieves the electrostatic cost of the dipole and so favours polarity. In the example $G=1.67$ meV/nm².

Let $x$ be the slip divided by its value in the well, and take $u_b$ proportional to $x$. Describe the stacking energy with carriers present by

$$W(x)=W_0(1-x^2)^2,\qquad W_0=5\ \mathrm{meV/nm^2}.$$

Freezing the carriers adds back $Gx^2$. The minimum moves to $x^2=1-G/2W_0$, and the barrier becomes

$$W_0\left(1-\frac{G}{2W_0}\right)^2=5\,(1-0.167)^2=3.5\ \mathrm{meV/nm^2}.$$

The mobile carriers thus raise the barrier from 3.5 to 5 meV/nm². This compares electrostatic energies at a fixed short-range law. Carriers may also occupy bonding or antibonding interlayer states and change that law; the model does not include this.

## Where the usual expectation returns

Consider $N$ layers with all gap dipoles pointing the same way. Let $v_i$ be the electron energy of layer $i$, counted from the bottom, $u_i=v_i-v_{i+1}$ the step across gap $i$, and $c_i$ the electron density moved upward across it. Then $u_i=u_b-Cc_i$. Layer $i$ gains

$$c_{i-1}-c_i=D(\mu-v_i).$$

Subtracting this from the same equation for layer $i+1$ gives $2c_i-c_{i-1}-c_{i+1}=Du_i$. Substituting $Cc_i=u_b-u_i$,

$$u_{i+1}-2u_i+u_{i-1}=CD\,u_i,\qquad u_0=u_N=u_b .$$

The end values express $c_0=c_N=0$: no charge leaves the film. With $2\cosh q-2=CD$, the solution is

$$u_i=u_b\frac{\cosh[q(i-N/2)]}{\cosh(qN/2)} .$$

To add the steps, multiply by $2\sinh(q/2)$ and use $2\sinh(q/2)\cosh X=\sinh(X+q/2)-\sinh(X-q/2)$. Neighbouring terms cancel, leaving

$$4\pi p=\sum_{i=1}^{N-1}u_i=u_b\frac{\sinh[q(N-1)/2]}{\sinh(q/2)\cosh(qN/2)} .$$

For $N=2$ this is $u_b/\cosh q=u_b/S$, as before. Without mobile carriers $q\to0$ and the sum is $(N-1)u_b$, which grows with thickness as in an insulator held at fixed gap dipoles. With carriers and $N\to\infty$ it tends to $2u_b/(e^q-1)$. The dipole per area stays finite while $p/(Nd)$ falls as $1/N$.

In the example $q=2.57$. The total step is 15.2 meV for two layers, 16.5 meV for three and 16.6 meV for both five and forty. The polarisation per volume falls from 0.0096 µC/cm² at two layers to 0.0005 µC/cm² at forty. What survives in a thick film sits in the outermost gaps.

The decay length $d/q$ is 0.27 nm, less than one layer spacing. The bilayer therefore does not keep its dipole by being thinner than a screening length. It keeps it because screening over a finite distance leaves a finite step, and in two layers that step is the whole film.

## What switching requires

For uniform slip, add $-pFx$ to $W(x)$. The state at negative $x$ disappears when $pF$ equals the largest slope of $W$ between $-1$ and 0. The slope $-4W_0x(1-x^2)$ is largest at $x=-1/\sqrt3$, so

$$F_{\rm uniform}=\frac{8W_0}{3\sqrt3\,p}.$$

This gives about 90 MV/cm, but it extrapolates the linear coupling far beyond its range. Using the full band filling instead lowers the field to about 78 MV/cm, where some $3.7\times10^{13}$ cm$^{-2}$ electrons are transferred and the step is about 0.2 eV, so the parabolic bands are themselves stretched well past the 0.06 eV overlap. This is the field in vacuum; a gate dielectric of permittivity 3.5 would carry about 22 MV/cm, still above a rough breakdown field of 10 MV/cm. With such a gate and the barrier assumed here, uniform slip is not a practical route, and reversal would have to be non-uniform, for example by moving a domain wall. The conclusion depends on the barrier: with $W_0=2$ meV/nm² the gate would carry only about 10 MV/cm, right at the rough breakdown field.

A wall between the two states feels the pressure $2pF$. At 1 MV/cm, or 0.1 V/nm, this is 0.17 meV/nm². Over a disc of radius 50 nm the energy difference is 1.3 eV, about fifty times $k_BT$. Flipping the same disc uniformly would cost 39 eV. A modest field can thus favour one state while both remain stable against uniform thermal reversal. The field at which walls move depends on their energy and pinning, which the model does not contain.

## How far the numbers can be trusted

The effect of the gap permittivity depends on what is held fixed. With $u_b$ fixed, $\varepsilon=3$ gives a step of 9.7 meV and $\varepsilon=10$ gives 26.6 meV, against 15.3 meV at $\varepsilon=5$. With the source dipole $\varepsilon u_b/4\pi$ fixed instead, the step changes much less, from 16.3 meV at $\varepsilon=3$ to 13.2 meV at $\varepsilon=10$. At $\varepsilon=5$, cooling to 10 K lowers the step to 11.9 meV. At 300 K, an interlayer hopping of 0.05 eV, mixing like bands of the two layers, raises it to 16.2 meV.

Exchange lowers the cost of adding electrons. At zero temperature its contribution to the chemical potential is

$$\mu_x=-\int_{q'<k_F}\frac{d^2q'}{(2\pi)^2}\,V(|\mathbf k_F-\mathbf q'|).$$

Use the electron density above, shared among two spins and two pockets. With the bare interaction $V=2\pi/(\varepsilon q)$, numerical integration makes the exchange part of $d\mu/dn$ 1.25 times the kinetic part and opposite in sign. Taken alone, this would make the compressibility negative. Static Thomas–Fermi screening by the electrons and holes of the layer changes the interaction to $V=2\pi/[\varepsilon(q+q_s)]$, with $q_s=2(m_c+m_v)/\varepsilon$, and the ratio falls to 0.10. This smaller ratio cannot be trusted, because statically screened exchange leaves out the correlation hole. For a plain two-dimensional electron gas at $r_s=3$ the same recipe gives $d\mu/dn$ equal to $+0.64$ times the kinetic value, whereas quantum Monte Carlo energies give about $-0.54$; there the sign changes near $r_s=2$. The electrons of the example have $r_s\approx2$. At zero temperature, exchange plus random-phase correlation makes $d\mu/dn$ of each carrier type negative at fixed density of the other. Interactions are therefore not a small correction at these parameters, and a positive net compressibility $D$ is an assumption of the result that these estimates do not establish.

The dipole measured in bilayer WTe2 is of rough size $10^{-3}$ e/nm. The model's value is similar because $u_b$ was chosen to bring it there; it is not a prediction. The assumption most open to doubt for a real bilayer is the steady semimetallic carrier density, since near neutrality a bilayer can turn weakly insulating on cooling. If a gap opens in each layer, the dipole grows, but on cooling all mobile screening is lost only if the gap exceeds $u_b$. Across a smaller gap, the step itself moves electrons from the valence band of the bottom layer to the conduction band of the top one, and they still screen. At 10 K and $u_b=0.10$ eV, a gap of 10 meV gives a step of about 29 meV, 2.5 times the semimetal's step at that temperature. A gap above 0.10 eV would give the full frozen-carrier step, 8.4 times the semimetal's.

Numerical values quoted here were computed with a short program.
